\section*{The Weber--Schafheitlin discontinuous integral}

\paragraph{At the statement.}
The integral to be evaluated is
\begin{equation}\label{eq:W}
W(a,b)=\int_0^\infty J_\mu(at)\,J_\nu(bt)\,t^{-\lambda}\,dt ,
\end{equation}
understood as the limit of the integral over $0<t<T$ as $T\to\infty$. The parameters are real and satisfy
\begin{equation}\label{eq:prem}
a>0,\quad b>0,\quad \mu>-1,\quad \nu>-1,\quad -1<\lambda<\mu+\nu+1 ,
\end{equation}
and $a\ne b$ until the case $a=b$ is taken up separately. Powers take their principal values. We abbreviate
\begin{equation}\label{eq:pq}
p=\frac{\mu+\nu-\lambda+1}{2},\qquad q=p-\mu=\frac{\nu-\mu-\lambda+1}{2},
\end{equation}
so that the upper bound on $\lambda$ reads $p>0$. With $(p)_0=1$ and $(p)_n=p(p+1)\cdots(p+n-1)$, the hypergeometric series is
\begin{equation}\label{eq:F}
F(p,q;\gamma;\xi)=\sum_{n=0}^\infty\frac{(p)_n(q)_n}{(\gamma)_n\,n!}\,\xi^n ,\qquad |\xi|<1 .
\end{equation}
The function $1/\Gamma$ is entire and has the value zero at $0,-1,-2,\dots$

\paragraph{At the properties taken as known.}
The Bessel function is defined by
\begin{equation}\label{eq:series}
J_\nu(x)=\sum_{n=0}^\infty\frac{(-1)^n\,(x/2)^{\nu+2n}}{n!\,\Gamma(\nu+n+1)} ,
\end{equation}
and the modified function $I_\nu(x)$ by the same series without the factor $(-1)^n$. For real $x\to\infty$, Hankel's expansion gives
\begin{equation}\label{eq:asym}
J_\nu(x)=\sqrt{\frac{2}{\pi x}}\left[\cos\left(x-\frac{\nu\pi}{2}-\frac{\pi}{4}\right)+O(x^{-1})\right],
\end{equation}
uniformly for $\nu$ in any compact set of the complex plane. The Hankel function $H^{(1)}_\mu=J_\mu+iY_\mu$ has the real part $J_\mu$ for real order and positive argument. Near $w=0$ it is $O(|w|^{-|\mu|})$, or logarithmic if $\mu=0$. For large $|w|$ in the closed first quadrant there is a constant $C$ with
\begin{equation}\label{eq:bounds}
|H^{(1)}_\mu(w)|\le C|w|^{-1/2}e^{-\mathrm{Im}\,w},\qquad
|J_\nu(w)|\le C|w|^{-1/2}e^{\mathrm{Im}\,w}.
\end{equation}
On the imaginary axis, with $x>0$,
\begin{equation}\label{eq:imag}
H^{(1)}_\mu(ix)=\frac{2}{\pi i}\,e^{-i\pi\mu/2}K_\mu(x),\qquad
J_\nu(ix)=e^{i\pi\nu/2}I_\nu(x),
\end{equation}
where the Macdonald function is the positive integral
\begin{equation}\label{eq:K}
K_\mu(x)=\frac12\left(\frac x2\right)^{\mu}\int_0^\infty e^{-u-x^2/(4u)}\,u^{-\mu-1}\,du .
\end{equation}

\paragraph{At the two bounds on $\lambda$.}
By \eqref{eq:series} the integrand of \eqref{eq:W} behaves near the origin as a constant times $t^{\mu+\nu-\lambda}=t^{2p-1}$, which is integrable because $p>0$. For large $t$, insert \eqref{eq:asym} twice and write the product of cosines as a sum:
\begin{equation}\label{eq:tail}
J_\mu(at)J_\nu(bt)\,t^{-\lambda}
=\frac{\cos[(a-b)t-\delta]+\cos[(a+b)t-\delta']}{\pi\sqrt{ab}\;t^{\lambda+1}}+O(t^{-\lambda-2}),
\end{equation}
with $\delta=(\mu-\nu)\pi/2$ and $\delta'=(\mu+\nu+1)\pi/2$. The remainder is absolutely integrable because $\lambda>-1$. For real $k\ne0$ and real $\theta$, one integration by parts gives
\begin{equation}\label{eq:parts}
\left|\int_T^\infty\frac{\cos(kt-\theta)}{t^{\lambda+1}}\,dt\right|\le\frac{2}{|k|\,T^{\lambda+1}} ,
\end{equation}
the boundary term and the remaining integral each contributing at most half of the bound. Hence \eqref{eq:W} converges for $a\ne b$. At $a=b$ the first cosine in \eqref{eq:tail} stops oscillating, and convergence then requires $\lambda>0$ unless $\cos\delta=0$.

\paragraph{At the choice of path.}
Inserting the series for $J_\nu(bt)$ into \eqref{eq:W} would produce the integrals of $J_\mu(at)\,t^{\nu+2n-\lambda}$. Their integrands oscillate with an amplitude proportional to $t^{\nu+2n-\lambda-1/2}$, so they diverge for all sufficiently large $n$. We therefore first move the path to a line on which the integrand decays exponentially. Take $b<a$ and impose the temporary condition
\begin{equation}\label{eq:temp}
\nu>\lambda+|\mu|-1 ,
\end{equation}
which says that $p$ and $q$ are both positive. Since $J_\nu(bt)\,t^{-\lambda}$ is real for $t>0$,
\begin{equation}\label{eq:g}
W=\mathrm{Re}\int_0^\infty g(t)\,dt,\qquad g(t)=H^{(1)}_\mu(at)\,J_\nu(bt)\,t^{-\lambda}.
\end{equation}
The function $g$ is analytic in the first quadrant and continuous up to its edges away from the origin. By Cauchy's theorem its integral vanishes around the contour made of the two half-axes and two quarter circles, of radii $\varepsilon$ and $T$.

On the small arc the integral is $O(\varepsilon^{\nu-|\mu|-\lambda+1})$, with an extra logarithm if $\mu=0$, and tends to zero by \eqref{eq:temp}. On the large arc put $t=Te^{i\theta}$. The bounds \eqref{eq:bounds} and the inequality $\sin\theta\ge2\theta/\pi$ for $0\le\theta\le\pi/2$ give, with a new constant $C'$,
\begin{equation}\label{eq:arc}
\left|\int_{\mathrm{arc}}g\,dt\right|
\le C'\,T^{-\lambda}\int_0^{\pi/2}e^{-(a-b)T\sin\theta}\,d\theta
\le\frac{\pi C'}{2(a-b)\,T^{\lambda+1}} ,
\end{equation}
which tends to zero because $\lambda>-1$. The inequality $b<a$ enters at this step: the decay of the Hankel function has to outweigh the growth of the other factor. The Hankel function must thus replace the Bessel function with the larger argument, and this is the origin of the two branches of the result.

\paragraph{At the phase factor.}
With both arcs gone, the integral of $g$ along the real axis equals its integral along $t=is$, $0<s<\infty$. There $dt=i\,ds$ and $t^{-\lambda}=e^{-i\pi\lambda/2}s^{-\lambda}$. The factor $i$ from $dt$ cancels the $1/i$ in \eqref{eq:imag}, and the remaining phases combine to $e^{i\pi(\nu-\mu-\lambda)/2}=e^{i\pi(q-1/2)}$. The real part of this number is $\sin\pi q$, so
\begin{equation}\label{eq:rot}
W=\frac{2\sin\pi q}{\pi}\int_0^\infty K_\mu(as)\,I_\nu(bs)\,s^{-\lambda}\,ds .
\end{equation}

\paragraph{At the moments of $K_\mu$.}
Let $\sigma>|\mu|$. Multiply \eqref{eq:K} by $x^{\sigma-1}$ and integrate over $x>0$. The integrand is positive, so Tonelli's theorem allows the $x$ integral to be done first. The substitution $y=x^2/(4u)$ turns it into Euler's integral,
\begin{equation}
\int_0^\infty x^{\sigma+\mu-1}e^{-x^2/(4u)}\,dx=\frac12\,(4u)^{(\sigma+\mu)/2}\,\Gamma\!\left(\frac{\sigma+\mu}{2}\right).
\end{equation}
What is left is the integral of $e^{-u}u^{(\sigma-\mu)/2-1}$, a second gamma function. The powers of two collect to $2^{-1-\mu-1+\sigma+\mu}=2^{\sigma-2}$, and
\begin{equation}\label{eq:mellin}
\int_0^\infty K_\mu(x)\,x^{\sigma-1}\,dx
=2^{\sigma-2}\,\Gamma\!\left(\frac{\sigma+\mu}{2}\right)\Gamma\!\left(\frac{\sigma-\mu}{2}\right).
\end{equation}

\paragraph{At the exchange of sum and integral.}
For $\nu>-1$ every term in the series of $I_\nu(bs)$ is positive, as is $K_\mu(as)$. The monotone convergence theorem therefore permits termwise integration in \eqref{eq:rot}. The term of index $n$ needs \eqref{eq:mellin} with $\sigma=\nu+2n-\lambda+1$, which exceeds $|\mu|$ by \eqref{eq:temp}. For this $\sigma$ the two gamma functions have the arguments $p+n$ and $q+n$, and the substitution $x=as$ supplies $a^{-\sigma}$. The powers combine as
\begin{equation}
\left(\frac b2\right)^{\nu+2n}\frac{2^{\sigma-2}}{a^{\sigma}}
=\frac{b^\nu}{2^{\lambda+1}a^{\nu-\lambda+1}}\left(\frac ba\right)^{2n},
\end{equation}
so that
\begin{equation}\label{eq:sum}
W=\frac{\sin\pi q}{\pi}\,\frac{b^\nu}{2^{\lambda}a^{\nu-\lambda+1}}
\sum_{n=0}^\infty\frac{\Gamma(p+n)\,\Gamma(q+n)}{n!\,\Gamma(\nu+n+1)}\left(\frac ba\right)^{2n}.
\end{equation}
Since $\Gamma(p+n)=\Gamma(p)(p)_n$, and likewise for $q$ and $\nu+1$, the sum is $\Gamma(p)\Gamma(q)/\Gamma(\nu+1)$ times the series \eqref{eq:F} with $\gamma=\nu+1$ and $\xi=b^2/a^2$. Euler's reflection formula gives $\Gamma(q)\sin(\pi q)/\pi=1/\Gamma(1-q)$, where $1-q=1+\mu-p=(\mu-\nu+\lambda+1)/2$. The result for $b<a$ is
\begin{equation}\label{eq:inner}
W(a,b)=\frac{b^\nu\,\Gamma(p)\,F\!\left(p,\,p-\mu;\,\nu+1;\,b^2/a^2\right)}
{2^\lambda\,a^{\nu-\lambda+1}\,\Gamma(\nu+1)\,\Gamma\!\left(\frac{\mu-\nu+\lambda+1}{2}\right)} .
\end{equation}

\paragraph{At the removal of the temporary condition.}
Fix $a$, $b$, $\mu$ and $\lambda$, and let $\nu$ be complex in the half-plane $\mathrm{Re}\,\nu>\max(-1,\lambda-\mu-1)$. For each $t>0$ the integrand of \eqref{eq:W} is analytic in $\nu$. On a compact subset of the half-plane it is bounded near the origin by a constant times $t^{\eta-1}$, with one $\eta>0$ for the whole subset. At infinity the cosines in \eqref{eq:tail} are combinations of $\cos(a\pm b)t$ and $\sin(a\pm b)t$ with bounded coefficients, so \eqref{eq:parts} makes the convergence uniform there too. By Weierstrass's theorem on uniform limits, $W$ is analytic in $\nu$.

The right side of \eqref{eq:inner} is analytic in the same half-plane: $\mathrm{Re}\,p>0$ keeps $\Gamma(p)$ away from its poles, the reciprocal gamma functions are entire, and the series converges uniformly on compact subsets because $b<a$. The two sides agree for all sufficiently large real $\nu$. By the identity theorem they agree throughout the half-plane. Thus \eqref{eq:inner} holds for $b<a$ under the premises \eqref{eq:prem}, whatever the sign of $q$.

\paragraph{At the other branch.}
The integral \eqref{eq:W}, the premises \eqref{eq:prem} and the number $p$ are unchanged when the pairs $(\mu,a)$ and $(\nu,b)$ are exchanged. Making this exchange in \eqref{eq:inner} gives, for $b>a$,
\begin{equation}\label{eq:outer}
W(a,b)=\frac{a^\mu\,\Gamma(p)\,F\!\left(p,\,p-\nu;\,\mu+1;\,a^2/b^2\right)}
{2^\lambda\,b^{\mu-\lambda+1}\,\Gamma(\mu+1)\,\Gamma\!\left(\frac{\nu-\mu+\lambda+1}{2}\right)} .
\end{equation}
If $(\nu-\mu+\lambda+1)/2$ is zero or a negative integer, the reciprocal gamma function vanishes, and $W=0$ on the whole range $b>a$.

\paragraph{At the meeting point, for $\lambda>0$.}
For $b$ near $a$ the integrand is bounded, independently of $b$, by a constant times $t^{2p-1}$ at small $t$ and by a constant times $t^{-\lambda-1}$ at large $t$. If $\lambda>0$ this bound is integrable, and dominated convergence makes $W$ continuous at $b=a$. Gauss's summation theorem states that, for $\gamma-p-q>0$,
\begin{equation}
\lim_{\xi\to1^-}F(p,q;\gamma;\xi)=\frac{\Gamma(\gamma)\,\Gamma(\gamma-p-q)}{\Gamma(\gamma-p)\,\Gamma(\gamma-q)} .
\end{equation}
With $\gamma=\nu+1$ we have $\gamma-p-q=\lambda$, so the condition of the theorem is the one just imposed. Further, $\gamma-p=(\nu-\mu+\lambda+1)/2$ and $\gamma-q=p+\lambda$. The limit of \eqref{eq:inner} is therefore
\begin{equation}\label{eq:equal}
W(a,a)=\frac{a^{\lambda-1}\,\Gamma(\lambda)\,\Gamma(p)}
{2^\lambda\,\Gamma\!\left(\frac{\mu-\nu+\lambda+1}{2}\right)\Gamma\!\left(\frac{\nu-\mu+\lambda+1}{2}\right)\Gamma(p+\lambda)} .
\end{equation}
This is symmetric in $\mu$ and $\nu$, so \eqref{eq:outer} has the same limit.

\paragraph{At the word ``discontinuous''.}
Let $\lambda=0$ and let $\mu-\nu$ be an odd integer, so that $\cos\delta=0$. The first term of \eqref{eq:tail} becomes $\sin\delta\,\sin[(a-b)t]/(\pi\sqrt{ab}\,t)$. All other contributions to $W$ converge uniformly for $b$ near $a$ and are continuous there. For fixed $T$, Dirichlet's integral shows that the integral of $\sin[(a-b)t]/t$ over $t>T$ tends to $\pi/2$ as $b$ rises to $a$ and to $-\pi/2$ as $b$ falls to $a$. At $b=a$ it is zero. Hence
\begin{equation}\label{eq:jump}
\lim_{b\to a^\mp}W(a,b)=W(a,a)\pm\frac{\sin\delta}{2a} :
\end{equation}
the integral jumps, and its value at $b=a$ is the mean of the two limits.

For $\mu=1$, $\nu=0$ and $\lambda=0$ we have $p=1$ and $q=0$. The series in \eqref{eq:inner} reduces to its first term, and \eqref{eq:outer} contains $1/\Gamma(0)=0$. Writing $r$ for $b$,
\begin{equation}\label{eq:step}
\int_0^\infty J_1(at)\,J_0(rt)\,dt=
\begin{cases}1/a, & r<a,\\ 1/(2a), & r=a,\\ 0, & r>a.\end{cases}
\end{equation}
A nonzero constant cannot be continued analytically into zero, so the two branches are in general different analytic functions.

\paragraph{At the special cases with a sine.}
Putting $\Gamma(n+\frac32)=(2n+1)!\sqrt\pi/(2^{2n+1}n!)$ into \eqref{eq:series} gives $\sin at=\sqrt{\pi at/2}\;J_{1/2}(at)$. The integral of $J_0(rt)\sin(at)/t$ is therefore $\sqrt{\pi a/2}\;W(a,r)$ with $\mu=\frac12$, $\nu=0$ and $\lambda=\frac12$, for which $p=\frac12$ and $q=0$. For $r<a$, equation \eqref{eq:inner} gives $W=\sqrt{\pi/(2a)}$. For $r>a$, equation \eqref{eq:outer} gives $W=\sqrt{2a/\pi}\;r^{-1}F(\frac12,\frac12;\frac32;a^2/r^2)$. Because $(\frac12)_n/(\frac32)_n=1/(2n+1)$, termwise integration of the binomial series shows that
\begin{equation}
x\,F\!\left(\tfrac12,\tfrac12;\tfrac32;x^2\right)
=\sum_{n=0}^\infty\frac{(\frac12)_n}{n!}\,\frac{x^{2n+1}}{2n+1}
=\int_0^x\frac{dy}{\sqrt{1-y^2}}=\arcsin x .
\end{equation}
Since $\lambda>0$, the value at $r=a$ follows by continuity, and
\begin{equation}\label{eq:arcsin}
\int_0^\infty J_0(rt)\,\frac{\sin at}{t}\,dt=
\begin{cases}\pi/2, & r\le a,\\ \arcsin(a/r), & r>a.\end{cases}
\end{equation}

Without the factor $1/t$ the parameters are $\lambda=-\frac12$, $p=1$ and $q=\frac12$, which still satisfy \eqref{eq:prem}. Now \eqref{eq:inner} contains the binomial series $F(1,\frac12;1;\xi)=(1-\xi)^{-1/2}$ with the prefactor $\sqrt{2/\pi}\;a^{-3/2}$, while \eqref{eq:outer} contains $1/\Gamma(0)$. Multiplication by $\sqrt{\pi a/2}$ yields
\begin{equation}\label{eq:edge}
\int_0^\infty J_0(rt)\,\sin at\,dt=
\begin{cases}(a^2-r^2)^{-1/2}, & r<a,\\ 0, & r>a.\end{cases}
\end{equation}

\paragraph{At the passage to a boundary problem.}
Consider a circular contact of radius $a$ on a model doped semiconductor that fills the half-space $z>0$. The resistivity $\rho$ is an assumed, uniform parameter, and the current density obeys the local Ohm's law $\mathbf j=-\nabla\phi/\rho$. A steady current $\mathcal I$ enters through the disc $r<a$ of the plane $z=0$, no current crosses the rest of that plane, and $\phi$ vanishes at infinity. Charge conservation then requires $\nabla^2\phi=0$. By Bessel's equation each function $e^{-zt}J_0(rt)$ is harmonic, and we superpose them:
\begin{equation}\label{eq:phi}
\phi(r,z)=\int_0^\infty A(t)\,e^{-zt}J_0(rt)\,dt .
\end{equation}
For both amplitudes used below, $A$ is bounded and $|A(t)|\,t^{-1/2}$ is integrable. The first property permits differentiation under the integral for $z>0$ and bounds $|\phi|$ by a constant times $1/z$. The second, with \eqref{eq:asym}, bounds $|\phi|$ by a constant times $r^{-1/2}$. Thus $\phi$ is harmonic and vanishes at infinity. By Abel's limit theorem for integrals, the limit $z\to0^+$ may be taken inside whenever the resulting integral converges, so for $r>0$ and $r\ne a$
\begin{equation}\label{eq:surface}
\phi(r,0)=\int_0^\infty A(t)J_0(rt)\,dt,\qquad
j_z(r,0)=\frac1\rho\int_0^\infty t\,A(t)J_0(rt)\,dt .
\end{equation}

\paragraph{At the equipotential contact.}
Let the disc be held at the potential $V$, and choose $A(t)=(2/\pi)\,V\sin(at)/t$. By \eqref{eq:arcsin} the surface potential, called $\phi_1$, equals $V$ on the disc and $(2/\pi)\,V\arcsin(a/r)$ outside it. By \eqref{eq:edge} the normal current vanishes outside the disc. One amplitude thus meets both boundary conditions. The total current and the spreading resistance are
\begin{equation}\label{eq:R1}
\mathcal I=\frac{2}{\pi}\,\frac{V}{\rho}\int_0^a\frac{2\pi r\,dr}{\sqrt{a^2-r^2}}=\frac{4aV}{\rho},\qquad
R_1=\frac{V}{\mathcal I}=\frac{\rho}{4a}.
\end{equation}

\paragraph{At the uniformly fed contact.}
Let the current density instead be $\mathcal I/(\pi a^2)$ across the disc. By \eqref{eq:step} this is achieved by $A(t)=U J_1(at)/t$ with $U=\rho\mathcal I/(\pi a)$. The surface potential is $U\,W(a,r)$ with $\mu=1$, $\nu=0$ and $\lambda=1$, so that $p=\frac12$. Equations \eqref{eq:inner}, \eqref{eq:equal} and \eqref{eq:outer} give in turn
\begin{equation}\label{eq:phi2}
\phi_2(r)=U\times\begin{cases}
F(\frac12,-\frac12;1;r^2/a^2), & r<a,\\
2/\pi, & r=a,\\
\dfrac{a}{2r}\,F(\frac12,\frac12;2;a^2/r^2), & r>a.
\end{cases}
\end{equation}
Define the resistance $R_2$ as the mean of $\phi_2$ over the disc divided by $\mathcal I$. The series \eqref{eq:series} gives $(xJ_1)'=xJ_0$, so the mean of $J_0(rt)$ over the disc is $\frac{2}{at}\,J_1(at)$. Averaging and integration commute by Fubini's theorem, because $|J_0|\le1$ and $|J_1(at)|/t$ is integrable. Equation \eqref{eq:equal} with $\mu=\nu=1$ and $\lambda=2$ then gives
\begin{equation}\label{eq:R2}
\int_0^\infty\frac{J_1(at)^2}{t^2}\,dt=\frac{a\,\Gamma(\frac12)}{4\,\Gamma(\frac32)^2\,\Gamma(\frac52)}=\frac{4a}{3\pi},\qquad
R_2=\frac{2U}{a\,\mathcal I}\,\frac{4a}{3\pi}=\frac{8\rho}{3\pi^2a}.
\end{equation}

\paragraph{At the numbers.}
Take a contact of radius 50 nm carrying 0.02 mA, and an assumed resistivity of 0.01 $\Omega$\,cm. The model gives a resistance $R_1$ of 500 $\Omega$ and a resistance $R_2$ of 540 $\Omega$. Their ratio, $32/(3\pi^2)$ or 1.081, is independent of $\rho$ and $a$. The potential $V$ is 10 mV, the scale $U$ is 12.7 mV, and the surface potentials at equal current are as follows.

\begin{center}
\begin{tabular}{ccc}
$r/a$ & $\phi_1$ (mV) & $\phi_2$ (mV) \\ \hline
$1/2$ & 10 & 11.9 \\
$1$ & 10 & 8.11 \\
$2$ & 3.33 & 3.29 \\
$4$ & 1.61 & 1.60 \\
\end{tabular}
\end{center}

The uniformly fed disc lies above the potential $V$ at half its radius and below it at the rim. Outside the disc both series in $a^2/r^2$ begin with the same term $\rho\mathcal I/(2\pi r)$, and at $r=4a$ the two potentials differ by 0.27 per cent of $\phi_1$.